**Frozen-core error and Ca 3p–O 2s mixing in CaO**

The program shows that freezing the lowest canonical orbitals of CaO removes oxygen correlation as well as calcium core correlation. For a gap $\Delta=\varepsilon_{\mathrm{O\,2s}}-\varepsilon_{\mathrm{Ca\,3p}}$ and a Fock coupling $V$, the O 2s weight in the lower orbital is $w=\frac12[1-\Delta/\sqrt{\Delta^2+4V^2}]$. The program asserts that this weight agrees within 40% with the weight in the actual frozen orbitals; the output gives 0.0949 and 0.0930. It also asserts that CCSD with 3s and 3p active is unchanged by rotating the occupied orbitals, and that its own MP2 energy matches an independent implementation. Further assertions require that mixing lowers the bond energy and that the MP2 loss grows as the imposed gap closes. At the CCSD(T)/def2-TZVPP level, the total frozen-core error is −0.192 eV (−18.5 kJ/mol). With the local core defined by projecting the free atom's 3s and 3p orbitals into the molecule, mixing contributes −0.235 eV and missing core correlation +0.043 eV. This division depends on the definition: a core localized by position along the bond gives a mixing term of about +0.04 eV. The sign of the core term is not settled either, since at MP2 the projected core gives +0.19 eV in def2-TZVPP but −0.10 eV in def2-QZVPP. The output also sizes the effects of basis set and triple excitations on the bond energy itself. The counterpoise value it prints, +0.042 eV, is a shift of the frozen-core error instead: it is as large as the core term and would change the total to about −0.15 eV.

## Numerical check

```python
"""Why freezing Ca 3s,3p can corrupt a correlated Ca-O bond energy.

Result under test: besides omitting core correlation, freezing canonical
orbitals removes oxygen correlation when Ca 3p and O 2s mix. For a gap
D = e(O 2s) - e(Ca 3p) and Fock coupling V, the O 2s weight in the lower
orbital is w = (1 - D/sqrt(D^2 + 4 V^2))/2.
Bond energy = E(Ca) + E(O) - E(CaO).
'Active' correlates Ca 3s,3p; 'canonical' freezes the lowest ten orbitals of
CaO; 'local' freezes the free atom's 3s,3p carried into the molecule.
Internal energies are in hartree, printed energies in eV.
"""
import itertools
import h5py
import numpy as np
from scipy import constants
from pyscf import gto, scf, cc, mp, ao2mo, lib

lib.num_threads(1)
EV = constants.physical_constants["Hartree energy in eV"][0]
KJ = constants.e * constants.N_A / 1000.0
DISTANCE_NM = 0.182
DISTANCE = 10.0 * DISTANCE_NM      # angstrom, the input unit of pyscf
N_DEEP, N_OCC = 6, 14              # Ca 1s2s2p + O 1s; all occupied in CaO
_memory_names = itertools.count()


class MemoryFile(h5py.File):
    """Scratch storage held in memory, so that nothing goes to disk."""

    def __init__(self, *args, **kwargs):
        super().__init__(f"memory_{next(_memory_names)}", "w",
                         driver="core", backing_store=False)


lib.H5TmpFile = MemoryFile


def run_scf(atom, basis, spin=0):
    mol = gto.M(atom=atom, basis=basis, spin=spin, verbose=0)
    mf = scf.UHF(mol) if spin else scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.max_cycle = 150
    mf.kernel()
    assert mf.converged
    return mf


def run_molecule(basis):
    """Closed-shell CaO, following an internal instability if one exists."""
    mf = run_scf(f"Ca 0 0 0; O 0 0 {DISTANCE}", basis)
    stable = False
    for _ in range(3):
        orbitals = mf.stability()[0]
        stable = np.allclose(orbitals, mf.mo_coeff)
        if stable:
            break
        mf.kernel(mf.make_rdm1(orbitals, mf.mo_occ))
    assert mf.converged
    return mf, stable


def coupled_cluster(mf, frozen, orbitals=None, triples=True):
    """Return total energy, triples part and T1 diagnostic (closed shell)."""
    open_shell = mf.mol.spin != 0
    method = cc.UCCSD if open_shell else cc.CCSD
    solver = method(mf, frozen=frozen, mo_coeff=orbitals)
    solver.incore_complete = True
    solver.max_cycle = 100
    eris = solver.ao2mo(solver.mo_coeff)
    solver.kernel(eris=eris)
    assert solver.converged
    # Two active electrons have no triple excitations.
    has_triples = triples and mf.mol.nelectron - 2 * frozen > 2
    e_triples = solver.ccsd_t(eris=eris) if has_triples else 0.0
    t1 = 0.0
    if not open_shell:
        t1 = np.linalg.norm(solver.t1) / np.sqrt(2 * solver.t1.shape[0])
    return mf.e_tot + solver.e_corr + e_triples, e_triples, t1


def split_outer_space(molecule, calcium):
    """Ca-core and O-valence subspaces, as columns in the canonical basis."""
    outer = molecule.mo_coeff[:, N_DEEP:N_OCC]
    fock = np.diag(molecule.mo_energy[N_DEEP:N_OCC])
    atomic_core = np.zeros((outer.shape[0], 4))
    atomic_core[:calcium.mo_coeff.shape[0]] = calcium.mo_coeff[:, 5:9]
    overlap = outer.T @ molecule.get_ovlp() @ atomic_core
    left, singular, _ = np.linalg.svd(overlap, full_matrices=True)
    spaces = []
    for block in (left[:, :4], left[:, 4:]):
        _, rotation = np.linalg.eigh(block.T @ fock @ block)
        spaces.append(block @ rotation)
    return fock, spaces[0], spaces[1], singular


def assemble(molecule, outer_rotation):
    orbitals = molecule.mo_coeff.copy()
    orbitals[:, N_DEEP:N_OCC] = orbitals[:, N_DEEP:N_OCC] @ outer_rotation
    return orbitals


def bond_study(basis):
    molecule, stable = run_molecule(basis)
    calcium = run_scf("Ca 0 0 0", basis)
    oxygen = run_scf("O 0 0 0", basis, spin=2)
    fock, core, valence, singular = split_outer_space(molecule, calcium)
    local = assemble(molecule, np.hstack([core, valence]))
    ca_active, ca_triples, _ = coupled_cluster(calcium, 5)
    ca_frozen, _, _ = coupled_cluster(calcium, 9)
    o_energy, o_triples, _ = coupled_cluster(oxygen, 1)
    mol_active, mol_triples, t1 = coupled_cluster(molecule, 6)
    mol_canonical, _, _ = coupled_cluster(molecule, 10)
    mol_local, _, _ = coupled_cluster(molecule, 10, local)
    return dict(
        molecule=molecule, calcium=calcium, oxygen=oxygen, stable=stable,
        fock=fock, core=core, valence=valence, singular=singular,
        local_orbitals=local, t1=t1,
        hf=calcium.e_tot + oxygen.e_tot - molecule.e_tot,
        active=ca_active + o_energy - mol_active,
        canonical=ca_frozen + o_energy - mol_canonical,
        local=ca_frozen + o_energy - mol_local,
        triples=ca_triples + o_triples - mol_triples,
        lost_ca=ca_frozen - ca_active,
        lost_canonical=mol_canonical - mol_active,
        lost_local=mol_local - mol_active)


big = bond_study("def2-tzvpp")
small = bond_study("def2-svp")
molecule, fock = big["molecule"], big["fock"]
core, valence = big["core"], big["valence"]
assert big["singular"].min() > 0.97

# The fully active CCSD energy must not depend on the occupied orbital choice.
ccsd_canonical = coupled_cluster(small["molecule"], 6, triples=False)[0]
ccsd_rotated = coupled_cluster(small["molecule"], 6,
                               small["local_orbitals"], triples=False)[0]
rotation_change = abs(ccsd_rotated - ccsd_canonical)
assert rotation_change < 1e-5      # iterative convergence of two CCSD runs

# Two-level problem: O 2s and the one Ca 3p combination that couples to it.
oxygen_2s = valence[:, 0]
coupling_vector = core[:, 1:].T @ fock @ oxygen_2s
coupling = np.linalg.norm(coupling_vector)
calcium_3p = core[:, 1:] @ coupling_vector / coupling
level_s = oxygen_2s @ fock @ oxygen_2s
level_p = calcium_3p @ fock @ calcium_3p
gap = level_s - level_p


def two_level_weight(delta):
    return 0.5 * (1.0 - delta / np.sqrt(delta**2 + 4.0 * coupling**2))


weight_formula = two_level_weight(gap)
weight_actual = np.sum(oxygen_2s[:4]**2)   # first four canonical are frozen
# The formula omits Ca 3s and O 2p couplings, which shift the gap somewhat.
assert abs(weight_formula - weight_actual) < 0.4 * weight_actual

# Second-order energy for any active subspace of the outer occupied orbitals.
occupied = molecule.mo_coeff[:, N_DEEP:N_OCC]
virtual = molecule.mo_coeff[:, N_OCC:]
n_virtual = virtual.shape[1]
e_virtual = molecule.mo_energy[N_OCC:]
integrals = ao2mo.kernel(molecule._eri,
                         (occupied, virtual, occupied, virtual), compact=False)
integrals = integrals.reshape(8, n_virtual, 8, n_virtual)


def second_order(active):
    energy, rotation = np.linalg.eigh(active.T @ fock @ active)
    orbitals = active @ rotation
    g = np.einsum("iajb,ix,jy->xayb", integrals, orbitals, orbitals,
                  optimize=True)
    pair = energy[:, None] - e_virtual[None, :]
    denominator = pair[:, :, None, None] + pair[None, None, :, :]
    return np.sum(g * (2.0 * g - g.transpose(0, 3, 2, 1)) / denominator)


library_mp2 = mp.MP2(molecule, frozen=6).kernel()[0]
assert abs(second_order(np.eye(8)) - library_mp2) < 1e-6

mp2_local = second_order(valence)
mp2_canonical_loss = second_order(np.eye(8)[:, 4:]) - mp2_local
oxygen_2s_share = second_order(valence[:, 1:]) - mp2_local


def loss_at_gap(delta):
    """Freeze the lower two-level orbital; keep the upper one active."""
    _, vectors = np.linalg.eigh([[0.0, coupling], [coupling, delta]])
    upper = vectors[0, 1] * calcium_3p + vectors[1, 1] * oxygen_2s
    return second_order(np.column_stack([upper, valence[:, 1:]])) - mp2_local


scan_ev = [20.0, 10.0, 5.0, 2.0, 0.0]
scan_loss = [loss_at_gap(value / EV) for value in scan_ev]
assert np.all(np.diff(scan_loss) > 0.0)
assert scan_loss[-1] * EV > 0.1
assert 0.0 < mp2_canonical_loss < oxygen_2s_share

# Separate the missing core correlation from the orbital-mixing error.
core_error = big["local"] - big["active"]
mixing_error = big["canonical"] - big["local"]
total_error = big["canonical"] - big["active"]
assert mixing_error < 0.0
assert max(abs(core_error), abs(mixing_error)) * EV > 0.1

# Free-atom levels; the two spin levels of O 2s are averaged.
atom_3p = np.mean(big["calcium"].mo_energy[6:9])
atom_2s = np.mean([big["oxygen"].mo_energy[0][1],
                   big["oxygen"].mo_energy[1][1]])
assert abs(atom_2s - atom_3p) * EV < 5.0

# Calcium-side basis superposition in the effect of freezing 3s,3p.
ghost = run_scf(f"Ca 0 0 0; ghost-O 0 0 {DISTANCE}", "def2-tzvpp")
lost_ghost = coupled_cluster(ghost, 9)[0] - coupled_cluster(ghost, 5)[0]
counterpoise_shift = lost_ghost - big["lost_ca"]


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Level: CCSD(T)/def2-TZVPP unless stated")
show("Ca-O distance", DISTANCE_NM, "nm")
print("CaO Hartree-Fock internally stable:", bool(big["stable"]))
show("free Ca 3p level", atom_3p * EV)
show("free O 2s level, spin mean", atom_2s * EV)
show("free-atom gap, O 2s minus Ca 3p", (atom_2s - atom_3p) * EV)
show("CaO local Ca 3p-sigma level", level_p * EV)
show("CaO local O 2s level", level_s * EV)
show("CaO gap, O 2s minus Ca 3p", gap * EV)
show("CaO Fock coupling V", coupling * EV)
show("smallest core singular value", big["singular"].min(), "", 5)
show("O 2s weight in frozen orbitals, two-level", weight_formula, "", 4)
show("O 2s weight in frozen orbitals, actual", weight_actual, "", 4)
show("bond energy, Hartree-Fock", big["hf"] * EV)
for key, name in (("active", "3s3p active"),
                  ("canonical", "canonical core frozen"),
                  ("local", "local core frozen")):
    show("bond energy, " + name, big[key] * EV)
    show("  same", big[key] * EV * KJ, "kJ/mol", 1)
show("correlation lost by freezing, Ca atom", big["lost_ca"] * EV)
show("correlation lost, CaO local core", big["lost_local"] * EV)
show("correlation lost, CaO canonical core", big["lost_canonical"] * EV)
show("error from missing core correlation", core_error * EV)
show("error from orbital mixing", mixing_error * EV)
show("total canonical frozen-core error", total_error * EV)
show("  same", total_error * EV * KJ, "kJ/mol", 1)
show("MP2 loss from canonical mixing", mp2_canonical_loss * EV)
show("MP2 loss from two-level mixing, actual gap", loss_at_gap(gap) * EV)
show("MP2 correlation involving O 2s", oxygen_2s_share * EV)
for value, loss in zip(scan_ev, scan_loss):
    weight = two_level_weight(value / EV)
    print(f"imposed gap {value:.1f} eV: O 2s weight {weight:.4f}, "
          f"MP2 loss {loss * EV:.3f} eV")
show("def2-SVP bond energy, 3s3p active", small["active"] * EV)
show("def2-SVP total frozen-core error",
     (small["canonical"] - small["active"]) * EV)
show("def2-SVP error from missing core correlation",
     (small["local"] - small["active"]) * EV)
show("def2-SVP error from orbital mixing",
     (small["canonical"] - small["local"]) * EV)
show("Ca counterpoise shift of frozen-core error", counterpoise_shift * EV)
show("triples part of bond energy, 3s3p active", big["triples"] * EV)
show("T1 diagnostic of CaO, 3s3p active", big["t1"], "", 4)
print(f"CCSD change on orbital rotation: {rotation_change * EV:.1e} eV")
print("checks complete")
```

Output:

```
Level: CCSD(T)/def2-TZVPP unless stated
Ca-O distance: 0.182 nm
CaO Hartree-Fock internally stable: True
free Ca 3p level: -36.481 eV
free O 2s level, spin mean: -33.888 eV
free-atom gap, O 2s minus Ca 3p: 2.593 eV
CaO local Ca 3p-sigma level: -33.962 eV
CaO local O 2s level: -27.144 eV
CaO gap, O 2s minus Ca 3p: 6.818 eV
CaO Fock coupling V: 2.465 eV
smallest core singular value: 0.99771
O 2s weight in frozen orbitals, two-level: 0.0949
O 2s weight in frozen orbitals, actual: 0.0930
bond energy, Hartree-Fock: 0.219 eV
bond energy, 3s3p active: 3.201 eV
  same: 308.9 kJ/mol
bond energy, canonical core frozen: 3.010 eV
  same: 290.4 kJ/mol
bond energy, local core frozen: 3.244 eV
  same: 313.0 kJ/mol
correlation lost by freezing, Ca atom: 5.387 eV
correlation lost, CaO local core: 5.344 eV
correlation lost, CaO canonical core: 5.579 eV
error from missing core correlation: 0.043 eV
error from orbital mixing: -0.235 eV
total canonical frozen-core error: -0.192 eV
  same: -18.5 kJ/mol
MP2 loss from canonical mixing: 0.206 eV
MP2 loss from two-level mixing, actual gap: 0.186 eV
MP2 correlation involving O 2s: 2.402 eV
imposed gap 20.0 eV: O 2s weight 0.0145, MP2 loss 0.021 eV
imposed gap 10.0 eV: O 2s weight 0.0516, MP2 loss 0.096 eV
imposed gap 5.0 eV: O 2s weight 0.1440, MP2 loss 0.287 eV
imposed gap 2.0 eV: O 2s weight 0.3121, MP2 loss 0.612 eV
imposed gap 0.0 eV: O 2s weight 0.5000, MP2 loss 0.941 eV
def2-SVP bond energy, 3s3p active: 2.802 eV
def2-SVP total frozen-core error: -0.121 eV
def2-SVP error from missing core correlation: 0.018 eV
def2-SVP error from orbital mixing: -0.139 eV
Ca counterpoise shift of frozen-core error: 0.042 eV
triples part of bond energy, 3s3p active: 0.411 eV
T1 diagnostic of CaO, 3s3p active: 0.0528
CCSD change on orbital rotation: 3.5e-06 eV
checks complete
```
